# Why Linear Pressure Dependence of Parabolic Oxidation Supports Molecular Oxygen Transport

When a thick oxide grows on silicon in dry oxygen, its thickness $x$ approaches $x^2\approx Bt$. If dissolved O$_2$ molecules carry the oxygen, the parabolic constant obeys $B\propto p$, where $p$ is the oxygen pressure. If the carriers are neutral atoms, dissolved independently and in equilibrium with the gas, $B\propto p^{1/2}$. Over a tenfold change of pressure the two laws differ by a factor $\sqrt{10}\approx3.2$. A measured linear law therefore excludes such atoms as the main carriers. It supports molecular transport without proving it, because a bound pair of atoms gives the same law, and so does a charged molecule whose countercharge is fixed by other defects.

The result assumes a dilute solution, an outer surface in equilibrium with the gas, diffusivities independent of pressure, and an interface that consumes the oxidant. The algebra uses atomic units, with $T$ standing for the thermal energy.

## What equilibrium does to the concentrations

At fixed temperature the chemical potential of an ideal gas is

$$\mu_{\mathrm{O_2}}=T\ln p+\text{const}.$$

In the reaction O$_2\rightleftharpoons$ 2O one molecule is exchanged for two atoms. At equilibrium this exchange leaves the free energy unchanged to first order, so

$$\mu_{\mathrm{O_2}}=2\mu_{\mathrm O},\qquad \mu_{\mathrm O}=\tfrac12T\ln p+\text{const}.$$

Consider a site in the oxide that is either empty or holds one particle of free energy $g$. The statistical weights are 1 and $w=e^{(\mu-g)/T}$, and the mean occupation is $w/(1+w)$. In a dilute solution $w\ll1$, so the occupation is $w$. Inserting the two chemical potentials gives, at the outer surface,

$$C_m=K_m\,p,\qquad C_a=K_a\,p^{1/2},$$

for molecules and atoms respectively. The constants depend on temperature but not on pressure.

Independence of the atoms matters. If two atoms stay bound as a pair, the pair has weight $e^{(2\mu_{\mathrm O}-g_{\rm pair})/T}$. Since $2\mu_{\mathrm O}=\mu_{\mathrm{O_2}}$, this weight is again proportional to $p$. An enumeration of atoms on a ring of 12 sites, with clusters larger than a pair forbidden, gave exponents of 0.500 for free atoms and 0.999 for strongly bound pairs, at a pressure where pairs far outnumber free atoms and the ring is still dilute. At much lower pressure the free atoms take over and the exponent falls. A linear law thus cannot distinguish an O$_2$ molecule from two atoms that travel together.

## From concentration to growth rate

Let $C_i$ be the molecular concentration at the silicon interface and $k$ the rate constant of a first-order reaction there. In steady diffusion the flux through the film equals the flux consumed:

$$J=\frac{D_m(C_m-C_i)}{x}=kC_i.$$

Solving the second equality for $C_i$ gives $C_i=C_m/(1+kx/D_m)$, and therefore

$$J=kC_i=\frac{D_mC_m}{x+D_m/k}.$$

If unit volume of oxide contains $N$ built-in O$_2$ units, then $N\,dx/dt=J$. Separating the variables,

$$\left(x+\frac{D_m}{k}\right)dx=\frac{D_mC_m}{N}\,dt.$$

Integration from $x=0$ at $t=0$, followed by multiplication by 2, gives

$$x^2+Ax=Bt,\qquad A=\frac{2D_m}{k},\qquad B=\frac{2D_mC_m}{N}.$$

For $x\gg A$ the growth is parabolic, and $B$ inherits the linear pressure dependence of $C_m$.

For atoms the same steps give an atomic flux $D_aC_a/(x+D_a/k_a)$. Two atoms supply one O$_2$ unit, so $N\,dx/dt$ is half this flux. The factor 2 in $B$ cancels:

$$B_a=\frac{D_aC_a}{N}\propto p^{1/2}.$$

The steady profile neglects the oxidant needed to fill the growing film. To size the error for molecules in the diffusion limit, measure the depth $y$ from the outer surface and write $C=C_m u(\eta)$ with $\eta=y/x(t)$. The diffusion equation becomes

$$u''+q_s\eta u'=0,\qquad q_s=\frac{x}{D_m}\frac{dx}{dt},$$

with $u(0)=1$ and $u(1)=0$. To first order in $q_s$, $u'\approx-1$ in the small term, so $u'=a+q_s\eta^2/2$. The total drop $\int_0^1u'\,d\eta=-1$ fixes $a=-1-q_s/6$, and hence $u'(1)=-1+q_s/3$. The growth condition $N\,dx/dt=-D_mC_mu'(1)/x$ then reads

$$q_s=\frac{C_m}{N}\left(1-\frac{q_s}{3}\right)\approx\frac{C_m}{N}\left(1-\frac{C_m}{3N}\right).$$

Since $B=2D_mq_s$, the steady profile overestimates $B$ by a relative amount $C_m/(3N)$ at leading order.

## When both species move

Molecules may dissociate and atoms recombine inside the oxide. Let $R$ be the net number of dissociations per volume and time. In steady state

$$D_mC_m''=R,\qquad D_aC_a''=-2R,$$

where the concentrations are here functions of depth. Adding half of the second equation to the first removes $R$:

$$\left(D_mC_m+\tfrac12D_aC_a\right)''=0.$$

The bracket is therefore linear in depth, whatever the exchange rate. If both concentrations vanish at the interface, the total flux in O$_2$ units is the surface value of the bracket divided by $x$, and

$$B=\frac2N\left(D_mC_m+\tfrac12D_aC_a\right)=\alpha p+\beta p^{1/2}.$$

Let $f=\beta p^{1/2}/B$ be the atomic share of this sum. Then

$$\frac{d\ln B}{d\ln p}=\frac{\alpha p+\frac12\beta p^{1/2}}{B}=(1-f)+\frac f2=1-\frac f2.$$

The ratio $f/(1-f)$ varies as $p^{-1/2}$, so an atomic contribution shows most clearly at low pressure.

With exchange, $f$ is not the flux share at each depth. In a scaled example with two equal terms, $D_mC_m=\frac12D_aC_a=1$ at the surface and $x=1$, exchange at the rate $R=200(C_m-C_a^2)$, with $D_m=1$ and $D_a=2$, gave a molecular flux of 1.32 at the outer surface and 0.32 at the interface. The inner value falls towards zero as the exchange gets faster. The total was 2.00, as without exchange, and the pressure exponent was 0.750, as $f=0.5$ requires. The atoms take over towards the interface because the fluxes follow the gradients. Near local equilibrium $C_a\propto C_m^{1/2}$, so the ratio of gradients $C_a'/C_m'\propto C_m^{-1/2}$ grows as $C_m$ falls.

The exponent of $B$ follows the carrier, which need not be the majority species. Take $C_a=10C_m$ and $D_a=10^{-4}D_m$. The dissolved oxygen, $2C_m+C_a$, has the local exponent $(2+5)/(2+10)=0.583$, while $B$ has 0.9998. A solubility measurement alone would not identify the carrier.

## Can slow dissociation hide the square root?

Suppose that atoms are the carriers but that the surface supplies them slowly. Let $C_{\rm eq}\propto p^{1/2}$ be their equilibrium concentration, $C_0$ the actual surface value, and $k_r$ the recombination constant. With a perfect sink at the interface, the balance in O$_2$ units is

$$k_r(C_{\rm eq}^2-C_0^2)=\frac{D_aC_0}{2x}.$$

Define $s=C_0/C_{\rm eq}$, $\ell=D_a/(2k_rC_{\rm eq})$ and $v=\ell/x$. Division by $k_rC_{\rm eq}^2$ gives $1-s^2=sv$. Differentiation yields $-(2s+v)\,ds=s\,dv$, and substitution of $v=(1-s^2)/s$ gives

$$\frac{d\ln s}{d\ln v}=-\frac{v}{2s+v}=-\frac{1-s^2}{1+s^2}.$$

The growth rate is proportional to $sC_{\rm eq}/x$. At fixed thickness $v\propto p^{-1/2}$, so its pressure exponent is

$$q=\frac12+\frac12\,\frac{1-s^2}{1+s^2}=\frac1{1+s^2}.$$

At fixed pressure $v\propto1/x$, so the rate varies locally as $x^{-r}$ with

$$r=1-\frac{1-s^2}{1+s^2}=\frac{2s^2}{1+s^2}=2(1-q).$$

This relation closes the loophole within the model. Parabolic growth needs $r=1$, which forces $q=1/2$. A rate linear in pressure needs $r=0$, which means growth linear in time. At $x=\ell$ the numbers are $q=0.72$ and $r=0.55$; at $x=100\ell$ they are 0.5025 and 0.995. The argument does not cover a plasma or another external source that sets the atomic concentration independently of equilibrium with O$_2$.

## Why thin films and raw thicknesses mislead

The interface reaction can have its own pressure dependence. Let molecules be the carriers and let the reaction have order $m$:

$$J=\frac{D_m(C_m-C_i)}x=kC_i^m.$$

Write $c=C_i/C_m$ and let $z=d\ln J/d\ln p$ at fixed $x$. The reaction law gives $d\ln C_i/d\ln p=z/m$. The diffusion law gives

$$z=\frac{C_m-C_i\,z/m}{C_m-C_i}=\frac{1-cz/m}{1-c},$$

and solving for $z$,

$$z=\frac1{1-c+c/m}.$$

A thin film has $c\to1$ and shows the reaction order $m$. A thick film has $c\to0$ and shows the exponent 1 of molecular transport. A square root in a thin film is therefore no evidence for atomic transport, and this is why the parabolic constant is the useful quantity.

The thickness itself sets another trap. In the parabolic regime $x=\sqrt{Bt}$, so at fixed time $x\propto p^{1/2}$ for molecules and $x\propto p^{1/4}$ for atoms. In this regime a square root in thickness is the molecular result. In a film much thinner than $A$, growth follows $x\approx(B/A)t$, and with constant $A$ atoms give a square root in thickness too.

## Numbers for dry oxidation at 1273 K

The inputs are rough typical values for silicon in dry oxygen: $C_m=5\times10^{-5}\ \mathrm{nm^{-3}}$ at 760 Torr, $D_m=7\times10^5\ \mathrm{nm^2/s}$ and $k=8.5\times10^3$ nm/s. An oxide density of 2.2 g/cm$^3$ and a molar mass of 60.08 g/mol give $N=22.05\ \mathrm{nm^{-3}}$. Then

$$B=\frac{2(7\times10^5)(5\times10^{-5})}{22.05}\approx3.17\ \mathrm{nm^2/s},$$

or about 11,400 nm$^2$/h (0.0114 µm$^2$/h), and

$$A=\frac{2(7\times10^5)}{8.5\times10^3}=164.7\ \mathrm{nm}.$$

An atomic model with $D_aC_a=2D_mC_m=70\ \mathrm{nm^{-1}\,s^{-1}}$ has the same $B$ at 760 Torr. With $A$ also held equal and independent of pressure, both models give 448 nm after 24 h:

$$x=\frac{-A+\sqrt{A^2+4Bt}}2.$$

One growth curve at one pressure cannot separate them. A change of pressure can:

| $p$ (Torr) | $B$, molecules (nm²/h) | $B$, atoms (nm²/h) |
|---:|---:|---:|
| 7.6 | 114 | 1140 |
| 76 | 1140 | 3610 |
| 760 | 11,400 | 11,400 |
| 7600 | 114,000 | 36,100 |

With the same constant $A$, the thicknesses at 76 Torr after 24 h are 103 nm for molecules and 223 nm for atoms. Between 76 and 760 Torr the molecular thickness grows by $447.8/102.6=4.4$, an apparent exponent of 0.64. It exceeds 0.5 because $A$ is not negligible at these thicknesses.

Now suppose that an experiment finds $\rho=B(76)/B(760)=0.105$, which is 5% above the linear value $\lambda=0.1$. With $f$ defined at 760 Torr, the two-carrier formula gives $\rho=(1-f)\lambda+f\sqrt\lambda$, so

$$f=\frac{\rho-\lambda}{\sqrt\lambda-\lambda}=\frac{0.005}{0.216}=2.3\%.$$

At 76 Torr the share is $f\sqrt\lambda/\rho=7.0\%$. These values hold if atoms cause the whole deviation.

## What else can shift the exponent

The following shifts refer to the decade from 76 to 760 Torr.

- **Stress.** A compressive stress $\sigma$ lowers diffusivity by $e^{-\sigma V/T}$ in a simple activation-volume model. Rough inputs of 0.3 GPa and 0.01 nm$^3$ give $\sigma V=0.0187$ eV, against a thermal energy of 0.1097 eV. If this stress acts at one pressure and is absent at the other, the shift is $(0.0187/0.1097)/\ln10=0.074$. A stress equal at both pressures cancels. The shift is proportional to $\sigma V$, and $V$ is uncertain: with 0.075 nm$^3$ the same stress difference would shift the exponent by 0.56, enough to hide the difference between the two laws.
- **Temperature.** With a rough activation energy of 1.2 eV for $B$, a 5 K offset between the runs shifts the exponent by 0.019.
- **Water.** Assume that wet oxidation has a $B$ roughly 25 times larger at equal pressure, and that the contributions add. A constant 0.1 Torr of water then lowers the exponent by 0.013. Additivity is an assumption. In real oxides trace water can also ease the transport of oxygen through the network, so the true shift may be larger.
- **Interface order.** For a half-order reaction with the same thin-film rate at 760 Torr, the local exponent of the growth rate at that pressure is 0.52 at 5 nm, 0.76 at 100 nm and 0.975 at 500 nm. Over the whole decade at 500 nm the exponent of the rate is lowered by 0.010. If $B$ is instead taken from the plot described below, with evenly spaced thicknesses from 300 to 900 nm, its exponent is raised by about 0.008.

Gas non-ideality and site filling contribute about $10^{-4}$ or less for the chosen inputs. With these inputs, including the small activation volume, the magnitudes add up to 0.116, far below the difference of 0.5 between the two laws. Almost purely atomic and almost purely molecular transport then remain distinguishable. Two comparable contributions may not be ranked reliably, and a tight limit on a minority share may not hold. A downward shift of 0.116 would give $\rho=0.1\times10^{0.116}=0.131$, which the two-carrier formula would read as an atomic share of about 14%.

Two other approximations are harmless here. Oxidant storage changes $B$ by a relative $8\times10^{-7}$. At 760 Torr and 500 nm the oxide takes up $4.5\times10^{-11}$ of the molecules that strike it, so the arrival rate of gas is no limitation. That ratio alone does not show that dissociation at the surface is fast.

The model's $A$ and $B$ are of the usual size for dry oxidation near 1000 °C. Real dry oxides depart from the model most plainly at the start: the first roughly 20 nm grow faster than the linear-parabolic law predicts. The calculated 15 nm after 24 h at 7.6 Torr is therefore not a reliable prediction. For the 448 nm film the effect is small. Starting the growth law from $x_0=20$ nm at $t=0$ adds $x_0^2+Ax_0$ to $Bt$, which raises the final thickness by about $(x_0^2+Ax_0)/(2x+A)\approx3.5$ nm, or less than 1%. For the 103 nm film at 76 Torr the same start adds about 10 nm, which lowers the apparent thickness exponent from 0.64 to 0.60. The measured linear constant $B/A$ also rises less than linearly with pressure, with an exponent of roughly 0.7 to 0.8, so a pressure-independent $A$ is a simplification. It matters at 76 Torr: if $A$ is scaled with pressure to give that exponent but kept independent of thickness, the molecular thickness after 24 h becomes 122 to 129 nm instead of 103 nm, and the apparent thickness exponent between 76 and 760 Torr falls from 0.64 to between 0.57 and 0.54.

## Measuring and reading the exponent

The effect of the initial fast growth can be removed by comparing two points of the same run, both taken after the fast stage has ended. Subtracting the growth law at $t_1$ from that at $t_2$ and dividing by $x_2-x_1$ gives

$$x_1+x_2=B\,\frac{t_2-t_1}{x_2-x_1}-A.$$

At each pressure, a plot of the left side against the fraction has slope $B$ and intercept $-A$, provided that both are constant over the chosen range. At least three thicknesses are needed to fix the slope. The films should be several times thicker than $A$ where time permits. This is costly at low pressure: with the example inputs, growth to 900 nm at 76 Torr takes roughly 800 h. The pressures should span at least a decade, with the temperature, the ratio of water to oxygen and, as far as possible, the stress in the oxide kept the same. A fixed partial pressure of water is not enough: in the example, 0.1 Torr lowers the exponent to 0.89 between 7.6 and 76 Torr, which resembles an atomic contribution. The ratio of water to oxygen should also be small, because water adds a term linear in pressure. With the same wet-to-dry factor of 25, a fixed ratio of 0.01 would raise the exponent of purely atomic transport from 0.50 to 0.56 between 76 and 760 Torr. If the exponent falls towards low pressure after these checks, an atomic contribution is a candidate.

Charge needs separate evidence. For O$_2$ dissolving as O$_2^-$ and a hole, mass action gives $C_-C_h\propto p$. If these two charges balance each other, $C_-=C_h\propto p^{1/2}$, although the moving unit is molecular. If other charges fix $C_h$, then $C_-\propto p$. A square root is thus not unique to atoms, and a linear law does not establish neutrality. What the linear law does exclude, under the stated conditions, is transport mainly by independent neutral atoms in equilibrium with the gas. Most of the computed values are listed in the numerical output below.

## Numbers as computed

```
Box sum: exponent dissolved atoms 0.5000, molecules 0.9999
Ring sum: exponent free atoms 0.5000, bound pairs 0.9992
Film model: molecular flux outer 1.320, inner 0.318
Film model: total flux 2.0000, exponent 0.7500 (f = 0.5)
Storage error of B at Cm/N = 0.01: 0.00332
Slow injection, scaled x 0.01: q = 0.9999, r = 0.0002
Slow injection, scaled x 1: q = 0.7236, r = 0.5528
Slow injection, scaled x 100: q = 0.5025, r = 0.9950
Ca = 10 Cm, Da = 1e-4 Dm: exponent solubility 0.583, B 0.99975
Temperature 1273 K, kT 0.1097 eV
O2 solubility at 760 Torr 5.0e-05 nm^-3 = 5.0e+16 cm^-3
O2 diffusivity 7.0e+05 nm^2/s, interface rate 8.5e+03 nm/s
Oxide density 2.2 g/cm^3, molar mass 60.08 g/mol
O2 built into oxide N 22.05 nm^-3
B at 760 Torr 3.174 nm^2/s = 11428 nm^2/h = 0.0114 um^2/h
A 164.7 nm
Atomic model, same B: Da Ca 70.0 nm^-1 s^-1
p 7.6 Torr: B molecules 114, atoms 1143 nm^2/h
  x after 24 h: molecules 15.2, atoms 102.6 nm
p 76 Torr: B molecules 1143, atoms 3614 nm^2/h
  x after 24 h: molecules 102.6, atoms 223.4 nm
p 760 Torr: B molecules 11428, atoms 11428 nm^2/h
  x after 24 h: molecules 447.8, atoms 447.8 nm
p 7600 Torr: B molecules 114276, atoms 36137 nm^2/h
  x after 24 h: molecules 1575.8, atoms 852.6 nm
Late-time thickness exponent: molecules 0.500, atoms 0.250
Ratio B(76)/B(760) assumed measured 0.105
Atomic share f: 2.3 % at 760 Torr, 7.0 % at 76 Torr
Half-order interface, x 5 nm: c = 0.9411, exponent 0.515
Half-order interface, x 100 nm: c = 0.3167, exponent 0.759
Half-order interface, x 500 nm: c = 0.0257, exponent 0.975
Neglected effects at x 500 nm, exponent shift over 76-760 Torr:
  half-order interface 0.0102
  stress 0.3 GPa x 0.01 nm^3 = 0.0187 eV: 0.0741
  temperature offset 5 K, activation 1.2 eV: 0.0187
  water 0.1 Torr, wet/dry B ratio 25: 0.0126
  gas covolume 32 cm^3/mol: 1.3e-04
  site filling, 1 site/nm^3: 2.2e-05
  sum of magnitudes 0.116
Storage: Cm/N 2.27e-06, relative error of B 7.6e-07
Gas arrival 1.32e+09, oxide uptake 6.01e-02 nm^-2 s^-1
Uptake / arrival 4.5e-11
```
